# Principal-Value Quadrature for Kramers-Kronig Transforms: Alternate Points and Singularity Subtraction: verification in Python

```python
"""Principal-value quadrature for the Kramers-Kronig transform.

Result under test, for chi(w) = WP^2/(W0^2 - w^2 - i G w):
    Re chi(W) = (2/pi) PV integral_0^infinity x Im chi(x)/(x^2 - W^2) dx.
On a grid of spacing h up to a cutoff, the alternate-point rule and the
subtracted trapezoidal rule have an exponentially small lattice error plus
an endpoint error of order h^2; Simpson's rule after subtraction has order 4.
Symbols: W0 resonance, G damping, WP oscillator strength parameter,
W evaluation energy, CUT cutoff (all in eV); chi is dimensionless.
g(x) = x Im chi(x), f(x) = g(x)/(x^2-W^2),
q(x) = (g(x)-g(W))/(x^2-W^2).
"""
import numpy as np
from mpmath import mp, mpf

mp.dps = 30
W0, G, WP = 5, 1, 10
W, CUT = mpf(4), mpf(40)
PRE = 2 / mp.pi


def im_chi(x):
    return WP**2 * G * x / ((W0**2 - x**2)**2 + (G * x)**2)


def g(x):
    return x * im_chi(x)


def f(x):
    return g(x) / (x * x - W * W)


gw = g(W)


def q(x):
    return (g(x) - gw) / (x * x - W * W)


def alternate(n, end_weight=mpf(1) / 2):
    """Nodes at odd distance from W; end_weight acts if CUT is a node."""
    h = CUT / n
    i = int(mp.nint(W / h))
    total = mpf(0)
    for j in range((i + 1) % 2, n + 1, 2):
        total += f(j * h) * (end_weight if j == n else 1)
    return PRE * 2 * h * total


def subtracted(n, slope):
    """Trapezoidal rule for q; slope is the value used for q at W."""
    h = CUT / n
    i = int(mp.nint(W / h))
    total = (q(mpf(0)) + q(CUT)) / 2
    for j in range(1, n):
        total += slope if j == i else q(j * h)
    log_part = gw * mp.log((CUT - W) / (CUT + W)) / (2 * W)
    return PRE * (h * total + log_part)


def simpson(n, slope):
    return (4 * subtracted(n, slope) - subtracted(n // 2, slope)) / 3


def tail(cut):
    return PRE * mp.quad(lambda u: f(1 / u) / u**2, [0, 1 / cut],
                         method='gauss-legendre')


def tail_series(cut):
    return PRE * WP**2 * G * (1 / (3 * cut**3)
                              + (2 * W0**2 - G**2 + W**2) / (5 * cut**5))


# Analytic pair and the principal value from its definition (folded at W)
chi_exact = WP**2 / (W0**2 - W**2 - mp.mpc(0, 1) * G * W)
re_exact = chi_exact.real
pv_direct = PRE * (
    mp.quad(lambda u: f(W + u) + f(W - u), [0, 1, 2, 3, 4],
            method='gauss-legendre')
    + mp.quad(f, [8, 10, 12, 16, 20, 30, 40], method='gauss-legendre'))
tail_exact = tail(CUT)
assert abs(pv_direct + tail_exact - re_exact) < mpf(10)**-16
target = re_exact - tail_exact

# Damped exponentials of the time response
nu = mp.sqrt(W0**2 - mpf(G)**2 / 4)
lams = [mp.mpc(mpf(G) / 2, -(nu + s * W)) for s in (1, -1)]


def from_rates(factor):
    return WP**2 / (2 * nu) * sum(factor(z) / z for z in lams).imag


assert abs(from_rates(lambda z: 1) - re_exact) < mpf(10)**-24

# Errors on successively halved grids against the predicted two parts
g1, g3 = mp.diff(g, W), mp.diff(g, W, 3)
f1, q1, q3 = mp.diff(f, CUT), mp.diff(q, CUT), mp.diff(q, CUT, 3)
slope_exact = g1 / (2 * W)
rows, parts = [], []
for n in (80, 160, 320, 640, 1280, 2560):
    h = CUT / n
    slope_diff = (g(W + h) - g(W - h)) / (2 * h) / (2 * W)
    err = [alternate(n) - target,
           subtracted(n, slope_exact) - target,
           simpson(n, slope_exact) - target,
           subtracted(n, mpf(0)) - target,
           simpson(n, slope_diff) - target]
    lat_a = from_rates(lambda z: mp.tanh(mp.pi * z / (2 * h))) - re_exact
    lat_s = from_rates(lambda z: mp.coth(mp.pi * z / h)) - re_exact
    end_a = -PRE * h**2 / 6 * f1
    end_s = PRE * h**2 / 12 * q1
    assert abs(err[0] - lat_a - end_a) < abs(end_a) / 100
    assert abs(err[1] - lat_s - end_s) < abs(end_s) / 100
    rows.append((h, err))
    parts.append((h, lat_a, end_a, lat_s, end_s))

# Observed orders from the two finest grids, and leading coefficients
orders = [float(mp.log(abs(a / b), 2))
          for a, b in zip(rows[-2][1], rows[-1][1])]
for found, expected in zip(orders, (2, 2, 4, 1, 3)):
    assert abs(found - expected) < 0.02
h_fine, e_fine = rows[-1]
assert abs(e_fine[2] / (PRE * h_fine**4 / 180 * q3) - 1) < 0.01
lead3 = PRE * (2 * h_fine / 3) * (h_fine**2 / 6) * g3 / (2 * W)
assert abs(e_fine[4] / lead3 - 1) < 0.01
# Subtraction wins on the coarse grid, alternate points on the fine grid
assert abs(rows[1][1][1]) < abs(rows[1][1][0])
assert abs(e_fine[0]) < abs(e_fine[1])

# Other parity: the cutoff is itself a node of the alternate-point rule
half = [alternate(n) - target for n in (810, 2430)]
full = [alternate(n, mpf(1)) - target for n in (810, 2430)]
assert abs(half[1] / (PRE * (CUT / 2430)**2 / 3 * f1) - 1) < 0.01
order_half = float(mp.log(abs(half[0] / half[1]), 3))
order_full = float(mp.log(abs(full[0] / full[1]), 3))
assert abs(order_half - 2) < 0.02 and abs(order_full - 1) < 0.02

# Nodes displaced from the half-way offset leave a finite error
step, w = 0.1, float(W)
offset_errors = []
for theta in (0.25, 0.4):
    d = (np.arange(-20000, 20000) + theta) * step
    value = step / np.pi * np.sum(im_chi(w + d) / d)
    error = value - float(re_exact)
    predicted = float(chi_exact.imag) / np.tan(np.pi * theta)
    assert abs(error - predicted) < 1e-7
    offset_errors.append((theta, error))

# The remainder of the two-term tail formula falls as cutoff^-7
rem = [tail(mpf(c)) - tail_series(mpf(c)) for c in (400, 800)]
assert abs(rem[0] / rem[1] / 128 - 1) < 0.02
n_use = 640
raw = alternate(n_use)
corrected = raw + tail_series(CUT)
assert abs(corrected - re_exact) < abs(raw - re_exact) / 10


def s(x):
    return f"{float(x):.3e}"


print("resonance, damping, strength (eV):", W0, G, WP)
print("evaluation energy, cutoff (eV):", float(W), float(CUT))
print(f"nu (eV): {float(nu):.6f}")
print(f"Re chi analytic: {float(re_exact):.10f}")
print(f"Im chi analytic: {float(chi_exact.imag):.10f}")
print(f"truncated integral R: {float(target):.10f}")
print("tail T, numerical:", s(tail_exact))
print("tail T, first term:", s(PRE * WP**2 * G / (3 * CUT**3)))
print("tail T, two terms:", s(tail_series(CUT)))
print(f"g(W) (eV): {float(gw):.6f}")
print(f"g'(W) (dimensionless): {float(g1):.6f}")
print("f'(cutoff) (eV^-2):", s(f1))
print("q'(cutoff) (eV^-2):", s(q1))
print("Errors relative to R (dimensionless)")
print("h (eV) | alternate | subtracted trapezoid | Simpson")
for h, e in rows:
    print(f"{float(h):.6f}", s(e[0]), s(e[1]), s(e[2]))
print("Predicted parts of the error (dimensionless)")
print("h (eV) | alt lattice | alt end | sub lattice | sub end")
for p in parts:
    print(f"{float(p[0]):.6f}", *[s(v) for v in p[1:]])
names = ("alternate", "subtracted trapezoid", "subtracted Simpson",
         "trapezoid, removable node set to zero",
         "Simpson, central-difference slope")
for name, order in zip(names, orders):
    print(f"observed order, {name}: {order:.4f}")
print("finest-grid error, removable node zero:", s(e_fine[3]))
print("finest-grid error, difference slope:", s(e_fine[4]))
print(f"order, cutoff node half weight: {order_half:.4f}")
print(f"order, cutoff node full weight: {order_full:.4f}")
for theta, error in offset_errors:
    print(f"error at node offset {theta}: {error:.6f}")
print("spacing for final result (eV):", float(CUT / n_use))
print(f"alternate, no tail: {float(raw):.10f}")
print(f"alternate plus two-term tail: {float(corrected):.10f}")
print("remaining error of final result:", s(corrected - re_exact))
print("success")
```

Running it gives:

```
resonance, damping, strength (eV): 5 1 10
evaluation energy, cutoff (eV): 4.0 40.0
nu (eV): 4.974937
Re chi analytic: 9.2783505155
Im chi analytic: 4.1237113402
truncated integral R: 9.2780107015
tail T, numerical: 3.398e-04
tail T, first term: 3.316e-04
tail T, two terms: 3.397e-04
g(W) (eV): 16.494845
g'(W) (dimensionless): 31.374216
f'(cutoff) (eV^-2): -4.153e-06
q'(cutoff) (eV^-2): 5.218e-04
Errors relative to R (dimensionless)
h (eV) | alternate | subtracted trapezoid | Simpson
0.500000 -7.074e-01 2.808e-02 -2.171e-01
0.250000 -2.800e-02 3.657e-05 -9.310e-03
0.125000 -3.483e-05 4.325e-07 -1.161e-05
0.062500 1.751e-09 1.081e-07 9.985e-12
0.031250 4.303e-10 2.703e-08 1.343e-14
0.015625 1.076e-10 6.758e-09 8.396e-16
Predicted parts of the error (dimensionless)
h (eV) | alt lattice | alt end | sub lattice | sub end
0.500000 -7.074e-01 1.102e-07 2.807e-02 6.920e-06
0.250000 -2.800e-02 2.754e-08 3.484e-05 1.730e-06
0.125000 -3.484e-05 6.885e-09 -2.931e-11 4.325e-07
0.062500 2.931e-11 1.721e-09 -2.963e-21 1.081e-07
0.031250 2.963e-21 4.303e-10 1.578e-30 2.703e-08
0.015625 1.578e-30 1.076e-10 1.578e-30 6.758e-09
observed order, alternate: 2.0000
observed order, subtracted trapezoid: 2.0000
observed order, subtracted Simpson: 4.0000
observed order, trapezoid, removable node set to zero: 1.0000
observed order, Simpson, central-difference slope: 3.0003
finest-grid error, removable node zero: -3.901e-02
finest-grid error, difference slope: 6.880e-06
order, cutoff node half weight: 2.0000
order, cutoff node full weight: 0.9990
error at node offset 0.25: 4.123711
error at node offset 0.4: 1.339875
spacing for final result (eV): 0.0625
alternate, no tail: 9.2780107032
alternate plus two-term tail: 9.2783503581
remaining error of final result: -1.573e-07
success
```
